**Orbital polarisation of a d shell against the full Coulomb operator**

For n parallel-spin d electrons, the Hund ground term lies −(3/2)B L(L−2) from the average of all maximum-spin states. Here L is the total orbital quantum number, m that of one orbital, and A and B are Racah parameters built from the Slater integrals F0, F2 and F4. Brooks's energy −BL²/2 equals this for L = 0 and L = 3, but gives −2B instead of zero for L = 2. The program obtains the angular integrals by quadrature, builds the Coulomb operator for one spin channel, and asserts that it equals the term formula as an operator for two sets of Slater integrals. It also asserts the diagonalised Hund energies for n = 1 to 5, the level shift −BLm by finite differences, and the Hartree–Fock coefficient (A+7B)/10. For a model orbital with exponent 7 Å⁻¹, the output shows B = 0.179 eV and a two-electron correction of −0.804 eV. For f shells, with one set of Slater integrals, it shows that the analogous form −E³L²/2, where E³ is a Racah parameter, is only approximate.

## Numerical verification

```python
"""Orbital polarisation of a d shell, tested against the full Coulomb operator.

Result under test: for n parallel-spin d electrons the maximum-spin terms are
  E = n(n-1)/2 (A-8B) - (3/2) B [L(L+1) - 6n],
the Hund term lies -(3/2) B L(L-2) from the average of these terms, and this
equals Brooks's -B L^2/2 for L = 0 and 3 but not for L = 2.
The derivative of -B L^2/2 with L = sum(m n_m) is the level shift -B L m.
Symbols: F0, F2, F4 Slater integrals; A = F0 - F4/9, B = F2/49 - 5 F4/441
Racah parameters; m orbital quantum number; zeta exponent of r^2 exp(-zeta r).
"""
from math import factorial, sqrt
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.special import lpmv

X_GRID, X_WEIGHT = np.polynomial.legendre.leggauss(40)


def theta(l, m):
    """Normalised polar part of a spherical harmonic on the quadrature grid."""
    k = abs(m)
    norm = sqrt((2*l + 1)/2*factorial(l - k)/factorial(l + k))
    sign = (-1)**k if m < 0 else 1
    return sign*norm*lpmv(k, l, X_GRID)


def angular(l, k):
    """Matrix c^k(m, m') from direct quadrature, m = l, l-1, ..., -l."""
    ms = range(l, -l - 1, -1)
    c = np.zeros((2*l + 1, 2*l + 1))
    for i, a in enumerate(ms):
        for j, b in enumerate(ms):
            if abs(a - b) <= k:
                f = theta(l, a)*theta(k, a - b)*theta(l, b)
                c[i, j] = sqrt(2/(2*k + 1))*np.sum(X_WEIGHT*f)
    return c


def coulomb(l, slater):
    """Integrals <ab|1/r12|cd> for Slater integrals given as {k: F^k}."""
    m = np.arange(l, -l - 1, -1)
    v = np.zeros((2*l + 1,)*4)
    for k, fk in slater.items():
        c = angular(l, k)
        v += fk*np.einsum('ac,db->abcd', c, c)
    total = m[:, None] + m[None, :]
    return v*(total[:, :, None, None] == total[None, None, :, :])


def pair_energies(v):
    """J - K for parallel spins."""
    return np.einsum('abab->ab', v) - np.einsum('abba->ab', v)


def racah(slater):
    return slater[0] - slater[4]/9, slater[2]/49 - 5*slater[4]/441


# Fock space of one spin channel: 5 orbitals, 32 determinants
M = np.arange(2, -3, -1)
LOWER = np.array([[0., 1.], [0., 0.]])
PARITY = np.diag([1., -1.])
ann = []
for i in range(5):
    op = np.eye(1)
    for j in range(5):
        op = np.kron(op, PARITY if j < i else LOWER if j == i else np.eye(2))
    ann.append(op)
cre = [op.T for op in ann]
N_op = sum(cre[i] @ ann[i] for i in range(5))
Lz = sum(M[i]*cre[i] @ ann[i] for i in range(5))
Lplus = sum(sqrt(6 - M[i]*(M[i] + 1))*cre[i - 1] @ ann[i] for i in range(1, 5))
L2 = Lplus.T @ Lplus + Lz @ Lz + Lz
ONE = np.eye(32)
count = np.rint(np.diag(N_op)).astype(int)


def many_body(v):
    h = np.zeros((32, 32))
    for a, b, c, d in np.argwhere(np.abs(v) > 1e-13):
        h += 0.5*v[a, b, c, d]*cre[a] @ cre[b] @ ann[d] @ ann[c]
    return h


# Slater integrals of the model orbital, in units of zeta (atomic units)
u = sp.symbols('u', positive=True)
coef = {}
r_grid = 15*(np.polynomial.legendre.leggauss(160)[0] + 1)
r_weight = 15*np.polynomial.legendre.leggauss(160)[1]
t_grid, t_weight = (X_GRID + 1)/2, X_WEIGHT/2


def density(r):
    return 2**7/720*r**6*np.exp(-2*r)


assert abs(np.sum(r_weight*density(r_grid)) - 1) < 1e-10
mean_r = np.sum(r_weight*r_grid*density(r_grid))
for k in (0, 2, 4):
    integrand = sp.expand((u - 1)**(6 + k)*u**(-13))
    coef[k] = sp.nsimplify(3696*sp.integrate(integrand, (u, 1, 2)))
    inner = density(r_grid[:, None]*t_grid)*t_grid**k
    direct = 2*np.sum(r_weight*density(r_grid)*(inner @ t_weight))
    assert abs(direct - float(coef[k])) < 1e-9

hartree = const.physical_constants['Hartree energy in eV'][0]
bohr = const.physical_constants['Bohr radius'][0]*1e10
zeta = 7.0
F = {k: float(coef[k])*zeta*bohr*hartree for k in coef}
A, B = racah(F)
assert F[4] < F[2] and B > 0

# Angular coefficients and pair energies; operator identity for two sets of F
c2, c4 = angular(2, 2), angular(2, 4)
for slater in (F, {0: 3.0, 2: 7.0, 4: 2.5}):
    a, b = racah(slater)
    v = coulomb(2, slater)
    w = pair_energies(v)
    assert abs(w[0, 1] - (a - 8*b)) < 1e-10
    assert abs(w[0, 3] - (a - 2*b)) < 1e-10
    assert abs(w[1, 2] - (a + b)) < 1e-10
    h = many_body(v)
    formula = (a - 8*b)/2*N_op @ (N_op - ONE) - 1.5*b*(L2 - 6*N_op)
    assert np.max(np.abs(h - formula)) < 1e-9
    # a filled channel of opposite spin acts as a constant 5 F0
    assert np.allclose(np.einsum('ambm->ab', v), 5*slater[0]*np.eye(5))
    # part of the Hartree-Fock energy quadratic in <L_z>
    assert np.allclose(w @ M, -(a + 7*b)/10*M*10)
    hf_coefficient = -(M @ w @ M)/100
    assert abs(hf_coefficient - (a + 7*b)/10) < 1e-10

V = coulomb(2, F)
W = pair_energies(V)
H = many_body(V)
hf_coefficient = -(M @ W @ M)/100
pair_average = W.sum()/20
assert abs(pair_average - (A - 3.5*B)) < 1e-9

# Hund terms by diagonalisation, relative to the average of the block
rows = []
for n in range(1, 6):
    idx = np.flatnonzero(count == n)
    block = H[np.ix_(idx, idx)]
    energy, vec = np.linalg.eigh(block)
    ground = vec[:, np.abs(energy - energy[0]) < 1e-7]
    l2_block = L2[np.ix_(idx, idx)]
    l2 = np.trace(ground.T @ l2_block @ ground)/ground.shape[1]
    L = (sqrt(1 + 4*abs(l2)) - 1)/2
    average = np.trace(block)/len(idx)
    gap = energy[0] - average
    assert abs(average - n*(n - 1)/2*pair_average) < 1e-8
    assert abs(L - n*(5 - n)/2) < 1e-6
    assert abs(gap + 1.5*B*L*(L - 2)) < 1e-7
    brooks = -B*L**2/2
    if n in (2, 3, 5):
        assert abs(gap - brooks) < 1e-7
    else:
        assert abs(gap - brooks - 2*B) < 1e-7
    rows.append((n, round(L), gap, brooks))
pair_idx = np.flatnonzero(count == 2)
pair_levels = np.linalg.eigvalsh(H[np.ix_(pair_idx, pair_idx)])
E_F, E_P = pair_levels[0], pair_levels[-1]
assert np.allclose(pair_levels[:7], A - 8*B)
assert np.allclose(pair_levels[7:], A + 7*B)


# Level shifts as numerical derivatives of the energy functionals
def brooks_energy(occ):
    return -B*(M @ occ)**2/2


def cusp_energy(occ):
    return -1.5*B*((M @ occ)**2 - 2*abs(M @ occ))


def slope(functional, occ):
    step = 1e-4*np.eye(5)
    return np.array([(functional(occ + s) - functional(occ - s))/2e-4
                     for s in step])


occ_random = np.array([0.9, 0.35, 0.6, 0.2, 0.15])
assert np.allclose(slope(brooks_energy, occ_random),
                   -B*(M @ occ_random)*M, atol=1e-8)
occ_two = np.array([1., 1., 0., 0., 0.])
shift = slope(brooks_energy, occ_two)
cusp_shift = slope(cusp_energy, occ_two)
assert np.allclose(shift, -3*B*M, atol=1e-8)
assert np.allclose(cusp_shift, -6*B*M, atol=1e-8)
band_sum = shift @ occ_two
assert abs(band_sum + B*9/2 - brooks_energy(occ_two)) < 1e-8

# f shell: Hund determinants relative to the average, in units of Racah E3
Ff = {0: 20.0, 2: 9.0, 4: 5.5, 6: 4.2}
E3 = (5*Ff[2]/225 + 6*Ff[4]/1089 - 91*25*Ff[6]/184041)/3
Wf = pair_energies(coulomb(3, Ff))
f_rows = []
for n in range(1, 7):
    hund = Wf[:n, :n].sum()/2 - n*(n - 1)/2*Wf.sum()/42
    Lf = n*(7 - n)//2
    f_rows.append((n, Lf, hund/E3, -Lf**2/2))
assert np.allclose([r[2] for r in f_rows], [0, -9, -21, -21, -9, 0], atol=1e-7)

print("7*c2(m,m), m=2..-2:", np.rint(7*np.diag(c2)).astype(int))
print("21*c4(m,m), m=2..-2:", np.rint(21*np.diag(c4)).astype(int))
for name, i, j in (("(2,1)", 0, 1), ("(2,-1)", 0, 3), ("(1,0)", 1, 2)):
    print(f"{name}: 49*c2^2 = {abs(49*c2[i, j]**2):.0f},"
          f" 441*c4^2 = {441*c4[i, j]**2:.0f}")
print(f"zeta = {zeta:.1f} 1/angstrom, mean radius = {mean_r/zeta:.3f} angstrom")
for k in (0, 2, 4):
    print(f"F{k}/zeta = {coef[k]} (atomic units), F{k} = {F[k]:.4f} eV")
print(f"A = {A:.4f} eV")
print(f"B = {B:.5f} eV = {B/hartree:.6f} hartree")
print(f"d2 term 3F = {E_F:.4f} eV, term 3P = {E_P:.4f} eV")
print(f"3P - 3F = {E_P - E_F:.4f} eV = {(E_P - E_F)/B:.3f} B")
print(f"average of d2 triplets = {pair_average:.4f} eV")
print("d shell: Hund term minus average, and -B L^2/2")
for n, L, gap, brooks in rows:
    print(f"n={n} L={L}: true {gap + 0.0:8.4f} eV ({gap/B:5.2f} B),"
          f" Brooks {brooks:8.4f} eV ({brooks/B:5.2f} B)")
print(f"d2 correction = {brooks_energy(occ_two)/hartree:.6f} hartree")
print("d2 level shifts -B L m and those of the cusped form")
for m, s, t in zip(M, shift, cusp_shift):
    print(f"m={m:2d}: {s:8.4f} eV, cusped {t:8.4f} eV")
print(f"sum of occupied d2 shifts = {band_sum:.4f} eV")
print(f"double-counting term +B L^2/2 = {B*9/2:.4f} eV")
print(f"Hartree-Fock coefficient (A+7B)/10 = {hf_coefficient:.4f} eV")
print("f shell, units of E3: Hund term minus average, and -L^2/2")
for n, L, true, model in f_rows:
    print(f"n={n} L={L}: true {true:7.2f}, model {model:7.2f}")
print("all good")
```

Running it gives:

```
7*c2(m,m), m=2..-2: [-2  1  2  1 -2]
21*c4(m,m), m=2..-2: [ 1 -4  6 -4  1]
(2,1): 49*c2^2 = 6, 441*c4^2 = 5
(2,-1): 49*c2^2 = 0, 441*c4^2 = 35
(1,0): 49*c2^2 = 1, 441*c4^2 = 30
zeta = 7.0 1/angstrom, mean radius = 0.500 angstrom
F0/zeta = 793/3072 (atomic units), F0 = 26.0197 eV
F2/zeta = 2093/15360 (atomic units), F2 = 13.7350 eV
F4/zeta = 91/1024 (atomic units), F4 = 8.9576 eV
A = 25.0244 eV
B = 0.17875 eV = 0.006569 hartree
d2 term 3F = 23.5944 eV, term 3P = 26.2756 eV
3P - 3F = 2.6812 eV = 15.000 B
average of d2 triplets = 24.3988 eV
d shell: Hund term minus average, and -B L^2/2
n=1 L=2: true   0.0000 eV ( 0.00 B), Brooks  -0.3575 eV (-2.00 B)
n=2 L=3: true  -0.8044 eV (-4.50 B), Brooks  -0.8044 eV (-4.50 B)
n=3 L=3: true  -0.8044 eV (-4.50 B), Brooks  -0.8044 eV (-4.50 B)
n=4 L=2: true  -0.0000 eV (-0.00 B), Brooks  -0.3575 eV (-2.00 B)
n=5 L=0: true   0.0000 eV ( 0.00 B), Brooks  -0.0000 eV (-0.00 B)
d2 correction = -0.029560 hartree
d2 level shifts -B L m and those of the cusped form
m= 2:  -1.0725 eV, cusped  -2.1449 eV
m= 1:  -0.5362 eV, cusped  -1.0725 eV
m= 0:   0.0000 eV, cusped   0.0000 eV
m=-1:   0.5362 eV, cusped   1.0725 eV
m=-2:   1.0725 eV, cusped   2.1449 eV
sum of occupied d2 shifts = -1.6087 eV
double-counting term +B L^2/2 = 0.8044 eV
Hartree-Fock coefficient (A+7B)/10 = 2.6276 eV
f shell, units of E3: Hund term minus average, and -L^2/2
n=1 L=3: true    0.00, model   -4.50
n=2 L=5: true   -9.00, model  -12.50
n=3 L=6: true  -21.00, model  -18.00
n=4 L=6: true  -21.00, model  -18.00
n=5 L=5: true   -9.00, model  -12.50
n=6 L=3: true    0.00, model   -4.50
all good
```
